# Occupancy variance and low-frequency noise for an exponential trap density: verification in Python

```python
"""
Result under test: for independent traps with density
    N(E) = N_F exp((E - E_F)/E0),  E0 > kT,
the occupancy variance per volume, integral of N f (1-f) dE, equals N_F K with
    K = pi (kT)^2 / (E0 sin(pi kT/E0)).
Symbols: f Fermi occupancy, N_F trap density at the Fermi level E_F,
x = (E - E_F)/kT, a = kT/E0, z trap depth in the oxide,
tau = tau0 exp(z/lam) trap time constant, lam tunnelling length.
The program also tests the 1/frequency noise that follows from K and sizes
the effects that the simple noise law leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

q = const.e
k_eV = const.k / const.e


def factor(a):
    """Derived ratio K/kT."""
    return np.pi * a / np.sin(np.pi * a)


def weight(x, a):
    """exp(a x) f (1-f), written so that it cannot overflow."""
    return np.exp(a * x - np.abs(x)) / (1 + np.exp(-np.abs(x)))**2


def integrate(func, low, high):
    """Quadrature split at the Fermi level."""
    left = quad(func, low, 0, limit=400, epsabs=1e-12)[0]
    return left + quad(func, 0, high, limit=400, epsabs=1e-12)[0]


# Example: rough typical values for an n-channel Si/SiO2 transistor
T = 300.0               # K
T_hot = 400.0           # K
E0 = 0.1                # eV
N_F = 1e17              # cm^-3 eV^-1
lam = 0.1               # nm
tau0 = 1e-10            # s
t_ox = 10.0             # nm
width, length = 20.0, 5.0   # micrometre
field = 0.2             # MV/cm
freq = 10.0             # Hz
eps_rel = 3.9
half_range = 0.2        # eV, assumed reach of the exponential law
g = 2.0                 # weight of filled state over empty state
n_el = 1e17             # cm^-3, electron density at the interface
m_dos = 1.08            # density-of-states mass / electron mass

kT = k_eV * T
a = kT / E0
K = np.pi * kT**2 / (E0 * np.sin(np.pi * kT / E0))

# Variance integral and the auxiliary integral, by quadrature
for b in (-0.6, 0.05, a, 0.5, 0.8):
    reach = 40 / (1 - abs(b))
    value = integrate(lambda x: weight(x, b), -reach, reach)
    assert abs(value / factor(b) - 1) < 1e-7
    if b > 0:
        aux = integrate(lambda x: np.exp(b * x) * expit(-x),
                        -40 / b, 40 / (1 - b))
        assert abs(aux * np.sin(np.pi * b) / np.pi - 1) < 1e-7

# Same integral in energy units for the example
K_quad = quad(lambda E: np.exp(E / E0) * expit(-E / kT) * expit(E / kT),
              -1.5, 1.5, points=[0], limit=400)[0]
assert abs(K_quad / K - 1) < 1e-7

# Small-a law, and growth with the cutoff when E0 = kT
small = 0.02
curv = (integrate(lambda x: weight(x, small), -45, 45) - 1) / small**2
assert abs(curv / (np.pi**2 / 6) - 1) < 2e-3
for cut in (15.0, 20.0):
    edge = integrate(lambda x: weight(x, 1.0), -40, cut)
    assert abs(edge - (cut - 1)) < 1e-5

# Energy that contributes most
x_fine = np.linspace(-5, 5, 100001)
x_peak = 2 * np.arctanh(a)
assert abs(x_fine[np.argmax(weight(x_fine, a))] - x_peak) < 2e-4

# Full distribution of the electron number on discrete exponential levels
per_eV = 500.0
n_levels = int(per_eV * E0 * np.exp(4.0))
levels = E0 * np.log((np.arange(n_levels) + 0.5) / (per_eV * E0))
prob = np.zeros(n_levels + 1)
prob[0] = 1.0
for occ in expit(-levels / kT):
    moved = occ * prob[:-1]
    prob *= 1 - occ
    prob[1:] += moved
number = np.arange(n_levels + 1)
mean_number = prob @ number
var_number = prob @ (number - mean_number)**2
assert abs(prob.sum() - 1) < 1e-10
assert abs(var_number / (per_eV * K) - 1) < 2e-4

# Unequal statistical weights of filled and empty states
def weighted_trap(x):
    occ = 1 / (1 + np.exp(x) / g)
    empty = 1 / (1 + g * np.exp(-x))
    return np.exp(a * x) * occ * empty


degeneracy = integrate(weighted_trap, -60, 60) / factor(a)
assert abs(degeneracy / g**a - 1) < 1e-7

# Spectrum of one trap from its rate matrix
for capture, emission, omega in ((3.0, 1.0, 2.0), (0.4, 5.0, 9.0)):
    rates = np.array([[-capture, emission], [capture, -emission]])
    occ = capture / (capture + emission)
    tau = 1 / (capture + emission)
    start = np.array([-occ * (1 - occ), (1 - occ) * occ])
    response = np.linalg.solve(1j * omega * np.eye(2) - rates, start)
    lorentz = 4 * occ * (1 - occ) * tau / (1 + (omega * tau)**2)
    assert abs(4 * response[1].real / lorentz - 1) < 1e-10

# Noise by a double sum over energy and depth, relative to K lam/frequency
x_grid = np.arange(-40, 40.01, 0.1)[:, None]
z_grid = np.arange(0, 4.0001, 0.005)[None, :]
F = 0.1 * field         # V/nm


def noise_ratio(nu, F_ox=0.0, tau_with_f=False, image=False):
    tau = tau0 * np.exp(z_grid / lam)
    if tau_with_f:
        tau = tau * expit(-x_grid)
    lor = 4 * tau / (1 + (2 * np.pi * nu * tau)**2)
    dens = weight(x_grid, a) * np.exp(F_ox * z_grid / E0)
    if image:
        dens = dens * (1 - z_grid / t_ox)**2
    total = np.sum(dens * lor) * kT * 0.1 * 0.005
    return total / (K * lam / nu)


assert abs(noise_ratio(freq) - 1) < 1e-5
assert abs(noise_ratio(freq, tau_with_f=True) - 1) < 1e-5
s = lam * F / E0
field_law = (2 * np.pi * freq * tau0)**(-s) / np.cos(np.pi * s / 2)
field_sum = noise_ratio(freq, F_ox=F)
assert abs(field_sum / field_law - 1) < 1e-5
slope = 1 - np.log(noise_ratio(10 * freq, F_ox=F) / field_sum) / np.log(10)
assert abs(slope - (1 + s)) < 1e-5
image_sum = noise_ratio(freq, image=True)
both_sum = noise_ratio(freq, F_ox=F, tau_with_f=True, image=True)

# Spread between devices with randomly placed traps
I2 = integrate(lambda x: np.exp(a * x) * (expit(x) * expit(-x))**2, -60, 60)


def device_spread(traps_per_kT_efold):
    return np.sqrt(2 * I2 / (np.pi**2 * factor(a)**2 * traps_per_kT_efold))


rng = np.random.default_rng(7)
test_density, box, n_dev = 3.0, 12.0, 2000
low, high = np.exp(-a * box), np.exp(a * box)
mean_count = test_density * 2 * box * (high - low) / a
noise = np.empty(n_dev)
for i, count in enumerate(rng.poisson(mean_count, n_dev)):
    x = np.log(rng.uniform(low, high, count)) / a
    u = rng.uniform(-box, box, count)
    noise[i] = np.sum(expit(x) * expit(-x) / (2 * np.cosh(u)))
mc_spread = noise.std() / noise.mean()
assert abs(mc_spread / device_spread(test_density) - 1) < 0.08

# Flat-band voltage noise of the example, SI units inside
C_ox = eps_rel * const.epsilon_0 / (t_ox * 1e-9)
area = width * length * 1e-12
N_SI = N_F * 1e6


def voltage_noise(energy_width):
    return (q**2 * lam * 1e-9 * N_SI * energy_width
            / (area * C_ox**2 * freq))


S_exp, S_flat = voltage_noise(K), voltage_noise(kT)
z_probe = lam * np.log(1 / (2 * np.pi * freq * tau0))
C_trap = q * N_SI * z_probe * 1e-9 * K / kT
spread = device_spread(N_SI * lam * 1e-9 * area * kT)
kept = integrate(lambda x: weight(x, a), -half_range / kT, half_range / kT)
lost = 1 - kept / factor(a)

# Hot device: K at fixed N_F, then the Fermi-level shift at fixed density
kT_hot = k_eV * T_hot
K_hot = kT_hot * factor(kT_hot / E0)


def fermi_depth(temp):
    """E_C - E_F in eV for a nondegenerate electron density n_el."""
    mass = m_dos * const.m_e
    Nc = 2 * (2 * np.pi * mass * const.k * temp / const.h**2)**1.5
    return k_eV * temp * np.log(Nc * 1e-6 / n_el)


shift = fermi_depth(T) - fermi_depth(T_hot)

print(f"Temperature: {T:.0f} K; E0: {E0:.2f} eV")
print(f"N_F: {N_F:.1e} cm^-3 eV^-1; lam: {lam:.2f} nm; tau0: {tau0:.0e} s")
print(f"Oxide: {t_ox:.0f} nm, relative permittivity {eps_rel:.1f}")
print(f"Gate: {width:.0f} um x {length:.0f} um; frequency: {freq:.0f} Hz")
print(f"Oxide field: {field:.1f} MV/cm")
print(f"kT: {kT*1e3:.2f} meV; a = kT/E0: {a:.4f}")
print(f"K from formula: {K*1e3:.3f} meV")
print(f"K from quadrature: {K_quad*1e3:.3f} meV")
print(f"K/kT: {factor(a):.4f}")
print(f"K/kT from 1 + pi^2 a^2/6: {1+np.pi**2*a**2/6:.4f}")
print(f"K/kT at a = 0.5: {factor(0.5):.4f}; at a = 0.8: {factor(0.8):.4f}")
print(f"Peak of integrand above E_F: {x_peak*kT*1e3:.2f} meV")
print(f"Discrete test: {n_levels} levels, {per_eV:.0f} per eV at E_F")
print(f"  variance from distribution: {var_number:.4f}")
print(f"  variance from formula: {per_eV*K:.4f}")
print(f"Oxide capacitance: {C_ox*1e2:.3f} uF/cm^2")
print(f"Voltage noise, flat density: {S_flat:.3e} V^2/Hz")
print(f"Voltage noise, exponential density: {S_exp:.3e} V^2/Hz")
print(f"Its square root: {np.sqrt(S_exp)*1e6:.3f} uV/sqrt(Hz)")
print("Neglected effects (noise multiplied by, unless stated):")
print(f"  depth probed: {z_probe:.2f} nm")
print(f"  oxide field alone: {field_sum:.3f}")
print(f"  exponent s: {s:.3f}; frequency slope 1+s: {slope:.3f}")
print(f"  reduced gate coupling alone: {image_sum:.3f}")
print(f"  field, coupling and tau proportional to f: {both_sum:.3f}")
print(f"  filled/empty weight ratio {g:.0f}: {degeneracy:.3f}")
print(f"  variance lost outside +-{half_range:.1f} eV: {lost*100:.2f} %")
print(f"  trap/oxide capacitance ratio: {C_trap/C_ox*100:.2f} %")
print(f"  device-to-device standard deviation: {spread*100:.1f} %")
print(f"Random-trap test spread: {mc_spread*100:.2f} %, "
      f"formula {device_spread(test_density)*100:.2f} %")
print(f"At {T_hot:.0f} K: kT {kT_hot*1e3:.2f} meV, K {K_hot*1e3:.2f} meV")
print(f"  K/kT: {K_hot/kT_hot:.4f}")
print(f"  noise ratio hot/cold, flat density: {kT_hot/kT:.3f}")
print(f"  noise ratio hot/cold, exponential, N_F fixed: {K_hot/K:.3f}")
print(f"  electron density: {n_el:.0e} cm^-3; DOS mass: {m_dos:.2f} m_e")
print(f"  Fermi-level shift against band edge: {shift*1e3:.1f} meV")
print(f"  factor on N_F from this shift: {np.exp(shift/E0):.3f}")
print(f"  noise ratio with the shift: {K_hot/K*np.exp(shift/E0):.3f}")
print("PASS")
```

Printed output:

```
Temperature: 300 K; E0: 0.10 eV
N_F: 1.0e+17 cm^-3 eV^-1; lam: 0.10 nm; tau0: 1e-10 s
Oxide: 10 nm, relative permittivity 3.9
Gate: 20 um x 5 um; frequency: 10 Hz
Oxide field: 0.2 MV/cm
kT: 25.85 meV; a = kT/E0: 0.2585
K from formula: 28.929 meV
K from quadrature: 28.929 meV
K/kT: 1.1190
K/kT from 1 + pi^2 a^2/6: 1.1099
K/kT at a = 0.5: 1.5708; at a = 0.8: 4.2758
Peak of integrand above E_F: 13.68 meV
Discrete test: 2729 levels, 500 per eV at E_F
  variance from distribution: 14.4644
  variance from formula: 14.4645
Oxide capacitance: 0.345 uF/cm^2
Voltage noise, flat density: 5.565e-13 V^2/Hz
Voltage noise, exponential density: 6.228e-13 V^2/Hz
Its square root: 0.789 uV/sqrt(Hz)
Neglected effects (noise multiplied by, unless stated):
  depth probed: 1.89 nm
  oxide field alone: 1.460
  exponent s: 0.020; frequency slope 1+s: 1.020
  reduced gate coupling alone: 0.658
  field, coupling and tau proportional to f: 0.952
  filled/empty weight ratio 2: 1.196
  variance lost outside +-0.2 eV: 0.39 %
  trap/oxide capacitance ratio: 0.98 %
  device-to-device standard deviation: 3.3 %
Random-trap test spread: 9.43 %, formula 9.69 %
At 400 K: kT 34.47 meV, K 42.26 meV
  K/kT: 1.2259
  noise ratio hot/cold, flat density: 1.333
  noise ratio hot/cold, exponential, N_F fixed: 1.461
  electron density: 1e+17 cm^-3; DOS mass: 1.08 m_e
  Fermi-level shift against band edge: -63.5 meV
  factor on N_F from this shift: 0.530
  noise ratio with the shift: 0.774
PASS
```
